# Why gradient descent feels the cutoff and damped SCF feels the gap: verification in Python

```python
# Gradient descent (GD) versus damped SCF on the manifold of rank-N projectors.
# Model (atomic units): N=2 spinless orbitals, ring of length 2 pi, basis 1, cos nx,
# sin nx (n<=nmax), E(P)=Tr hP+(g/2) int rho_P^2, h=H*-g rho*, H*=-d2/2+2v cos 2x.
# Om_ai=eps_a-eps_i, K_(ai,bj)=2g int phi_a phi_i phi_b phi_j, nu=gap, Delta=second
# smallest Om, k=K on the gap mode, M=2g sup rho*, sigma=level shift.
# Tested: Jacobians 1-beta(Om+K) (GD), 1-beta(1+Om^-1 K) (SCF),
# 1-beta(Om+sigma)^-1(Om+K) (shifted SCF), with spectra lam, mu, eta, and for g>0
#  max(nu,k Delta/(k+M+Delta))<=lam_min<=nu+k, Om_max<=lam_max<=Om_max+M,
#  1<=mu_min<=1+M/Om_max, 1+k/nu<=mu_max<=1+k/nu+M/Delta,
#  lam_min/(lam_min+sigma)<=eta<=max(1,M/sigma); optimal rate (kappa-1)/(kappa+1).
import numpy as np
from scipy.linalg import eigh
from scipy.special import mathieu_a, mathieu_b
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
N, SIGMA = 2, 0.5
rng = np.random.default_rng(1)

def basis(x, nmax):
    n = np.arange(1, nmax + 1)
    return np.hstack([np.full((x.size, 1), (2*np.pi)**-0.5),
                      np.cos(np.outer(x, n))/np.sqrt(np.pi),
                      np.sin(np.outer(x, n))/np.sqrt(np.pi)])
def retract(P):
    U = np.linalg.eigh(P)[1][:, -N:]; return U @ U.conj().T
def aufbau(H):
    U = np.linalg.eigh(H)[1][:, :N]; return U @ U.conj().T
def proj(P, X):
    PX = P @ X; Y = PX - PX @ P; return Y + Y.conj().T
def kappa(s): return s[-1]/s[0]

class Model:
    def __init__(s, nmax, v, g):
        s.nmax, s.v, s.g = nmax, v, g
        ng = 4*nmax + 8                      # exact quadrature of quartic products
        x = 2*np.pi*np.arange(ng)/ng; s.w = 2*np.pi/ng; s.B = basis(x, nmax)
        n = np.arange(1, nmax + 1)
        Hs = np.diag(np.r_[0, n**2/2, n**2/2]) + (s.B.T*(s.w*2*v*np.cos(2*x))) @ s.B
        s.eps, s.C = np.linalg.eigh(Hs)
        s.Ci, s.Ca = s.C[:, :N], s.C[:, N:]
        s.P = s.Ci @ s.Ci.T
        s.h = Hs - (s.B.T*(s.w*g*s.rho(s.P))) @ s.B
        s.Om = (s.eps[N:, None] - s.eps[None, :N]).ravel(); s.d = s.Om.size
        pair = ((s.B @ s.Ca)[:, :, None]*(s.B @ s.Ci)[:, None, :]).reshape(ng, -1)
        s.K = 2*g*s.w*pair.T @ pair
        s.A = np.diag(s.Om) + s.K
        s.lam = np.linalg.eigvalsh(s.A)
        s.mu = eigh(s.A, np.diag(s.Om), eigvals_only=True)
        s.eta = eigh(s.A, np.diag(s.Om + SIGMA), eigvals_only=True)
        s.nu, s.Delta = np.sort(s.Om)[:2]; j = np.argmin(s.Om); s.k = s.K[j, j]
        fine = basis(2*np.pi*np.arange(2000)/2000, nmax) @ s.Ci
        s.suprho = (fine**2).sum(1).max(); s.M = 2*g*s.suprho
    def rho(s, P): return ((s.B @ P)*s.B).sum(1).real
    def H(s, P): return s.h + (s.B.T*(s.w*s.g*s.rho(P))) @ s.B
    def E(s, P): return np.trace(s.h @ P).real + 0.5*s.g*s.w*(s.rho(P)**2).sum()
    def tangent(s, z):
        Y = s.Ca @ z.reshape(-1, N) @ s.Ci.T; return Y + Y.conj().T
    def coords(s, P): return (s.Ca.T @ P @ s.Ci).ravel()
    def gd(s, P, b): return retract(P - b*proj(P, s.H(P)))
    def scf(s, P, b, sig=0.0): return retract(P + b*proj(P, aufbau(s.H(P) - sig*P)))
    def shifted(s, P, b): return s.scf(P, b, SIGMA)

def fd_jacobian(m, step, b, cplx=False, e=1e-5):
    dirs = list(np.eye(m.d)) + (list(1j*np.eye(m.d)) if cplx else [])
    cols = []
    for z in dirs:
        X = m.tangent(z)
        c = (m.coords(step(retract(m.P + e*X), b)) - m.coords(step(retract(m.P - e*X), b)))/(2*e)
        cols.append(np.r_[c.real, c.imag] if cplx else c)
    return np.array(cols).T

# Jacobians and curvature by finite differences of the nonlinear maps
m = Model(4, 0.05, 1.0); b = 0.3; d = m.d; I = np.eye(d); Z = np.zeros((d, d))
assert np.abs(aufbau(m.H(m.P)) - m.P).max() < 1e-11
S = I + m.K/m.Om[:, None]; T = m.A/(m.Om + SIGMA)[:, None]
for step, J in ((m.gd, m.A), (m.scf, S), (m.shifted, T)):
    assert np.abs(fd_jacobian(m, step, b) - (I - b*J)).max() < 1e-6
for step, J in ((m.gd, np.block([[m.A, Z], [Z, np.diag(m.Om)]])),
                (m.scf, np.block([[S, Z], [Z, I]]))):
    assert np.abs(fd_jacobian(m, step, b, True) - (np.eye(2*d) - b*J)).max() < 1e-6
z = rng.standard_normal(d); z /= np.linalg.norm(z); X = m.tangent(z); e = 1e-3
curv = (m.E(retract(m.P + e*X)) + m.E(retract(m.P - e*X)) - 2*m.E(m.P))/e**2
assert abs(curv/(2*z @ m.A @ z) - 1) < 1e-4
# plain mixing on all symmetric matrices: tangent entries first, then normal ones
nb = m.eps.size
idx = [(a, i) for a in range(N, nb) for i in range(N)]
idx += [(p, q) for p in range(nb) for q in range(p + 1) if (p < N) == (q < N)]
mix = lambda P: P + b*(aufbau(m.H(P)) - P)
cols = []
for p, q in idx:
    Y = np.zeros((nb, nb)); Y[p, q] = Y[q, p] = 1; Y = m.C @ Y @ m.C.T
    D = m.C.T @ (mix(m.P + 1e-5*Y) - mix(m.P - 1e-5*Y)) @ m.C/2e-5
    cols.append([D[r, c] for r, c in idx])
Jm = np.array(cols).T
assert np.abs(Jm[:d, :d] - (I - b*S)).max() < 1e-6 and np.abs(Jm[d:, :d]).max() < 1e-6
assert np.abs(Jm[d:, d:] - (1 - b)*np.eye(len(idx) - d)).max() < 1e-6
# attractive coupling: lam_min and mu_min, read from the nonlinear maps, change sign at
# g_c; beyond it no step beta>0 is stable (GD at b=0.3 is unstable on both sides, as
# b*lam_max>2)
gc = -1/(m.mu[-1] - 1); signs = []
for f in (0.95, 1.05):
    ma = Model(4, 0.05, f*gc)
    lows = [np.linalg.eigvals((I - fd_jacobian(ma, st, b))/b).real.min() for st in (ma.gd, ma.scf)]
    assert all((x > 1e-4) if f < 1 else (x < -1e-4) for x in lows)
    signs.append((f, lows))

# bounds over a sweep of models
mods = {(n, v, g): Model(n, v, g) for n in (4, 8, 16, 32)
        for v in (0.05, 0.005, 0.0005) for g in (0.5, 1.0, 4.0)}
t = 1e-8
for (n, v, g), s in mods.items():
    Omax = s.Om.max(); ev = np.linalg.eigvals(np.eye(s.d) + s.K/s.Om[:, None])
    assert np.abs(ev.imag).max() < 1e-7 and np.abs(np.sort(ev.real) - s.mu).max() < 1e-6
    assert np.linalg.norm(s.K, 2) <= s.M + t and abs(Omax - n**2/2) <= 4*v
    assert max(s.nu, s.k*s.Delta/(s.k + s.M + s.Delta)) - t <= s.lam[0] <= s.nu + s.k + t
    assert Omax - t <= s.lam[-1] <= Omax + s.M + t
    assert 1 - t <= s.mu[0] <= 1 + s.M/Omax + t
    assert 1 + s.k/s.nu - t <= s.mu[-1] <= 1 + s.k/s.nu + s.M/s.Delta + t
    assert s.eta[0] >= s.lam[0]/(s.lam[0] + SIGMA) - t and s.eta[-1] <= max(1, s.M/SIGMA) + t
    if n >= 8:
        assert abs(s.nu - (mathieu_a(1, 2*v) - mathieu_b(1, 2*v))/2) < 1e-7
        assert abs(s.Delta - (mathieu_a(1, 2*v) - mathieu_a(0, 2*v))/2) < 1e-7
        assert abs(s.k/(g/(2*np.pi)) - 1) < v**2
for v in (0.05, 0.005, 0.0005):
    p, q = mods[16, v, 1.0], mods[32, v, 1.0]
    assert abs(p.mu[-1]/q.mu[-1] - 1) < 1e-8 and abs(p.lam[0]/q.lam[0] - 1) < 1e-8
    assert abs(kappa(q.lam)/kappa(p.lam)/4 - 1) < 0.02 and abs(kappa(q.mu)/kappa(p.mu) - 1) < 1e-3
p, q = mods[8, 0.005, 1.0], mods[8, 0.0005, 1.0]
assert kappa(q.mu)/kappa(p.mu) > 9 and kappa(q.lam)/kappa(p.lam) < 1.1
svk = np.linalg.cond(np.eye(p.d) + p.K/p.Om[:, None]); assert svk > 1.2*kappa(p.mu)

def start(s, size, cplx=False):
    z = rng.standard_normal(s.d) + (1j*rng.standard_normal(s.d) if cplx else 0)
    X = s.tangent(z); return retract(s.P + size*X/np.linalg.norm(X))
# stability threshold beta = 2/(largest eigenvalue)
for s in (mods[8, 0.05, 1.0], mods[8, 0.005, 1.0]):
    for step, spec in ((s.gd, s.lam), (s.scf, s.mu)):
        for f in (0.97, 1.03):
            P = start(s, 1e-6); errs = []
            for _ in range(200):
                P = step(P, f*2/spec[-1]); errs.append(np.linalg.norm(P - s.P))
            assert (errs[-1] < 1e-6) if f < 1 else (max(errs) > 1e-5)

def run(s, step, lo, hi, weight, cplx=False):
    beta = 2/(lo + hi); r = (hi - lo)/(hi + lo); P = start(s, 1e-3, cplx); fro, nat = [], []
    while True:
        fro.append(np.linalg.norm(P - s.P))
        nat.append(np.sqrt((weight*np.abs(s.coords(P))**2).sum()))
        if fro[-1] < 1e-10: break
        assert len(fro) < 20000
        P = step(P, beta)
    n1 = len(fro) - 1; n0 = int(np.argmax(np.array(fro) < 1e-6)); n0 -= (n1 - n0) % 2
    robs = (nat[n1]/nat[n0])**(1/(n1 - n0))
    assert n1 <= (np.log(1e7) + 0.5*np.log(weight.max()/weight.min()))/(-np.log(r)) + 3
    return beta, r, robs, n1

s = mods[8, 0.05, 1.0]
print(f"N = {N}, ring = {2*np.pi:.5f} bohr, g = {s.g} Ha*bohr, sigma = {SIGMA} Ha")
print(f"base case: nmax = {s.nmax}, v = {s.v} Ha, tangent dimension = {s.d}")
print(f"Ecut = {s.nmax**2/2:.1f} Ha = {s.nmax**2/2*EV:.1f} eV")
print("eps_0, eps_1, eps_2 = %.6f %.6f %.6f Ha" % tuple(s.eps[:3]))
print(f"gap nu = {s.nu:.6f} Ha = {s.nu*EV:.4f} eV, 2v = {2*s.v:.4f} Ha")
print(f"Delta = {s.Delta:.6f} Ha, Om_max = {s.Om.max():.6f} Ha")
print(f"k = {s.k:.6f} Ha, g/(2 pi) = {s.g/(2*np.pi):.6f} Ha")
print(f"sup rho = {s.suprho:.6f} 1/bohr, M = {s.M:.6f} Ha, |K| = {np.linalg.norm(s.K, 2):.6f} Ha")
print(f"k Delta/(k+M+Delta) = {s.k*s.Delta/(s.k+s.M+s.Delta):.6f} Ha, nu+k = {s.nu+s.k:.6f} Ha")
print(f"Om_max+M = {s.Om.max()+s.M:.6f} Ha, 1+M/Om_max = {1+s.M/s.Om.max():.6f}")
print(f"1+k/nu = {1+s.k/s.nu:.6f}, 1+k/nu+M/Delta = {1+s.k/s.nu+s.M/s.Delta:.6f}")
print(f"shift bounds: {s.lam[0]/(s.lam[0]+SIGMA):.6f} to {max(1, s.M/SIGMA):.6f}")
for n, v in ((8, .05), (16, .05), (32, .05), (8, .005), (16, .005), (8, .0005)):
    u = mods[n, v, 1.0]
    print(f"nmax={n} v={v} Ha: Ecut={n*n/2:.0f} Ha, nu={u.nu:.6f} Ha={u.nu*EV:.4f} eV")
    print(f"  GD  lam {u.lam[0]:.5f}..{u.lam[-1]:.4f} Ha, kappa={kappa(u.lam):.1f}")
    print(f"  SCF mu {u.mu[0]:.5f}..{u.mu[-1]:.4f}, kappa={kappa(u.mu):.3f}, 1+k/nu={1+u.k/u.nu:.3f}")
    print(f"  shift eta {u.eta[0]:.5f}..{u.eta[-1]:.5f}, kappa={kappa(u.eta):.3f}")
print("runs: error 1e-3 to 1e-10; beta in 1/Ha for GD, else dimensionless")
for n, v in ((8, .05), (16, .05), (8, .005), (16, .005)):
    u = mods[n, v, 1.0]
    for name, step, spec, wt in (("GD", u.gd, u.lam, np.ones(u.d)), ("SCF", u.scf, u.mu, u.Om),
                                 ("shift", u.shifted, u.eta, u.Om + SIGMA)):
        beta, r, robs, steps = run(u, step, spec[0], spec[-1], wt)
        if name != "shift":   # 4%: modes close to the extreme ones have not fully died out
            assert abs(np.log(robs)/np.log(r) - 1) < 0.04
        print(f"nmax={n} v={v} {name}: beta={beta:.5f} r={r:.5f} r_obs={robs:.5f} steps={steps}")
beta, r, robs, steps = run(s, s.gd, s.nu, s.lam[-1], np.ones(s.d), True)
assert abs(np.log(robs)/np.log(r) - 1) < 0.04
print(f"complex GD, base: beta={beta:.5f} 1/Ha r={r:.5f} r_obs={robs:.5f} steps={steps}")
print("complex GD kappa, nmax=8, v=0.05, 0.005, 0.0005 Ha: " + ", ".join(
    f"{mods[8, v, 1.0].lam[-1]/mods[8, v, 1.0].nu:.0f}" for v in (.05, .005, .0005)))
print(f"singular-value ratio of 1+Om^-1 K, nmax=8, v=0.005 Ha: {svk:.2f}")
print(f"g_c (nmax=4, v=0.05 Ha) = {gc:.5f} Ha*bohr")
for f, lows in signs:
    print(f"g={f} g_c: lam_min={lows[0]:.5f} Ha, mu_min={lows[1]:.5f}")
print("all tests passed")
```

Output:

```
N = 2, ring = 6.28319 bohr, g = 1.0 Ha*bohr, sigma = 0.5 Ha
base case: nmax = 8, v = 0.05 Ha, tangent dimension = 30
Ecut = 32.0 Ha = 870.8 eV
eps_0, eps_1, eps_2 = -0.002497 0.449383 0.549367 Ha
gap nu = 0.099984 Ha = 2.7207 eV, 2v = 0.1000 Ha
Delta = 0.551864 Ha, Om_max = 32.002676 Ha
k = 0.159304 Ha, g/(2 pi) = 0.159155 Ha
sup rho = 0.501536 1/bohr, M = 1.003073 Ha, |K| = 0.921402 Ha
k Delta/(k+M+Delta) = 0.051285 Ha, nu+k = 0.259288 Ha
Om_max+M = 33.005749 Ha, 1+M/Om_max = 1.031343
1+k/nu = 2.593290, 1+k/nu+M/Delta = 4.410898
shift bounds: 0.315539 to 2.006146
nmax=8 v=0.05 Ha: Ecut=32 Ha, nu=0.099984 Ha=2.7207 eV
  GD  lam 0.23050..32.3275 Ha, kappa=140.2
  SCF mu 1.00000..2.7936, kappa=2.794, 1+k/nu=2.593
  shift eta 0.36269..1.08814, kappa=3.000
nmax=16 v=0.05 Ha: Ecut=128 Ha, nu=0.099984 Ha=2.7207 eV
  GD  lam 0.23050..128.3242 Ha, kappa=556.7
  SCF mu 1.00000..2.7936, kappa=2.794, 1+k/nu=2.593
  shift eta 0.36269..1.08814, kappa=3.000
nmax=32 v=0.05 Ha: Ecut=512 Ha, nu=0.099984 Ha=2.7207 eV
  GD  lam 0.23050..512.3225 Ha, kappa=2222.6
  SCF mu 1.00000..2.7936, kappa=2.794, 1+k/nu=2.593
  shift eta 0.36269..1.08814, kappa=3.000
nmax=8 v=0.005 Ha: Ecut=32 Ha, nu=0.010000 Ha=0.2721 eV
  GD  lam 0.14143..32.3247 Ha, kappa=228.6
  SCF mu 1.00000..17.1148, kappa=17.115, 1+k/nu=16.916
  shift eta 0.26152..1.08605, kappa=4.153
nmax=16 v=0.005 Ha: Ecut=128 Ha, nu=0.010000 Ha=0.2721 eV
  GD  lam 0.14143..128.3215 Ha, kappa=907.3
  SCF mu 1.00000..17.1148, kappa=17.115, 1+k/nu=16.916
  shift eta 0.26152..1.08605, kappa=4.153
nmax=8 v=0.0005 Ha: Ecut=32 Ha, nu=0.001000 Ha=0.0272 eV
  GD  lam 0.13253..32.3246 Ha, kappa=243.9
  SCF mu 1.00000..160.3539, kappa=160.354, 1+k/nu=160.155
  shift eta 0.24943..1.08586, kappa=4.353
runs: error 1e-3 to 1e-10; beta in 1/Ha for GD, else dimensionless
nmax=8 v=0.05 GD: beta=0.06143 r=0.98584 r_obs=0.98584 steps=1008
nmax=8 v=0.05 SCF: beta=0.52720 r=0.47280 r_obs=0.46887 steps=22
nmax=8 v=0.05 shift: beta=1.37852 r=0.50002 r_obs=0.48105 steps=22
nmax=16 v=0.05 GD: beta=0.01556 r=0.99641 r_obs=0.99641 steps=4097
nmax=16 v=0.05 SCF: beta=0.52720 r=0.47280 r_obs=0.47110 steps=22
nmax=16 v=0.05 shift: beta=1.37852 r=0.50002 r_obs=0.42896 steps=20
nmax=8 v=0.005 GD: beta=0.06160 r=0.99129 r_obs=0.99129 steps=1656
nmax=8 v=0.005 SCF: beta=0.11041 r=0.88959 r_obs=0.88828 steps=135
nmax=8 v=0.005 shift: beta=1.48415 r=0.61187 r_obs=0.60112 steps=30
nmax=16 v=0.005 GD: beta=0.01557 r=0.99780 r_obs=0.99780 steps=6525
nmax=16 v=0.005 SCF: beta=0.11041 r=0.88959 r_obs=0.88919 steps=137
nmax=16 v=0.005 shift: beta=1.48415 r=0.61187 r_obs=0.55859 steps=28
complex GD, base: beta=0.06168 1/Ha r=0.99383 r_obs=0.99383 steps=2304
complex GD kappa, nmax=8, v=0.05, 0.005, 0.0005 Ha: 323, 3232, 32325
singular-value ratio of 1+Om^-1 K, nmax=8, v=0.005 Ha: 60.57
g_c (nmax=4, v=0.05 Ha) = -0.55755 Ha*bohr
g=0.95 g_c: lam_min=0.00557 Ha, mu_min=0.05000
g=1.05 g_c: lam_min=-0.00563 Ha, mu_min=-0.05000
all tests passed
```
